# Why does diamond conduct heat so well? A Slack-model answer: test program

```python
"""Slack model of lattice thermal conductivity, tested for diamond.

Result under test:
  kappa = A M delta n^(1/3) theta_a^3 / (gamma^2 T)
and, at fixed lattice geometry,
  kappa ~ K^(3/2) M^(-1/2) delta gamma^(-2) n^(-2/3) / T.
The scattering rate at fixed frequency is assumed to vary as 1/omega_a, where
omega_a is the acoustic cutoff. The power of n rests on this assumption, which
is not tested here: a rate independent of n would give n^(-1/3).
A: constant in this model; the usual Slack prefactor depends weakly on gamma.
M: mean atomic mass; delta^3: volume per atom; n: atoms per primitive cell;
theta_a: acoustic Debye temperature; gamma: Grueneisen parameter;
K: common scale of the Keating constants alpha (stretch) and beta (bend).
Diamond inputs are rough values; the comparison crystal is hypothetical.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

KB, HBAR = const.k, const.hbar
U, ANG = const.atomic_mass, const.angstrom

diamond = dict(mass=12.0, alpha=130.0, beta=85.0, a=3.6, gamma=0.9, n=2)
other = dict(mass=3 * diamond["mass"], alpha=diamond["alpha"] / 3,
             beta=diamond["beta"] / 3, a=1.5 * diamond["a"],
             gamma=2 * diamond["gamma"], n=4 * diamond["n"])

# Lattice dynamics of the diamond structure; lengths in units of a.
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 4
BOND_SQ = 3 / 16


def sound_speeds(c, direction):
    """Three sound speeds (m/s) from the small-wavevector dynamical matrix."""
    q_size = 3e-3
    q = q_size * np.asarray(direction, float)
    phase = np.exp(1j * BONDS @ q)
    matrix = np.zeros((6, 6), complex)
    for t, p in zip(BONDS, phase):
        row = np.concatenate([-2 * t, 2 * t * p])
        matrix += 3 * c["alpha"] / (4 * BOND_SQ) * np.outer(row.conj(), row)
    for i, j in itertools.combinations(range(4), 2):
        ti, tj = BONDS[i], BONDS[j]
        centre = -(ti + tj)
        outer = tj * phase[i] + ti * phase[j]
        # Angle centred on the first atom, then on the second atom.
        for row in (np.concatenate([centre, outer]),
                    np.concatenate([-outer.conj(), -centre])):
            matrix += 3 * c["beta"] / (4 * BOND_SQ) * np.outer(row.conj(), row)
    omega_sq = np.linalg.eigvalsh(matrix)[:3] / (c["mass"] * U)
    return np.sqrt(omega_sq) * c["a"] * ANG / q_size


def mean_speed(c):
    """Debye average of inverse cubed speed over all directions."""
    nodes, weights = np.polynomial.legendre.leggauss(10)
    total = 0.0
    for z, w in zip(nodes, weights):
        s = np.sqrt(1 - z * z)
        for phi in 2 * np.pi * (np.arange(20) + 0.5) / 20:
            v = sound_speeds(c, [s * np.cos(phi), s * np.sin(phi), z])
            total += w / 2 / 20 * np.mean(v ** -3)
    return total ** (-1 / 3)


def cutoff(c, v):
    delta = c["a"] * ANG / 2
    return v * (6 * np.pi ** 2 / (c["n"] * delta ** 3)) ** (1 / 3)


def usual_shape(x):
    return 2 * x ** 2


def other_shape(x):
    return 2 * x ** 2 * (1 + 3 * x ** 2)


def kappa_integral(c, temperature, shape=usual_shape):
    """Heat integral evaluated by quadrature, W/(m K)."""
    v = mean_speed(c)
    wa = cutoff(c, v)
    small = c["gamma"] ** 2 * KB * temperature / (c["mass"] * U * v ** 2)

    def integrand(x):
        heat = 3 * KB * (x * wa) ** 2 / (2 * np.pi ** 2 * v ** 3)
        lifetime = 1 / (small * wa * shape(x))
        return heat * v ** 2 * lifetime / 3 * wa
    return quad(integrand, 0, 1)[0]


A_SI = (KB / HBAR) ** 3 / (4 * np.pi ** 2 * (6 * np.pi ** 2) ** (1 / 3))


def kappa_slack(c, theta, temperature):
    return (A_SI * c["mass"] * U * c["a"] * ANG / 2 * c["n"] ** (1 / 3)
            * theta ** 3 / (c["gamma"] ** 2 * temperature))


# Elastic constants against lattice dynamics along a cube axis.
density = 8 * diamond["mass"] * U / (diamond["a"] * ANG) ** 3
al, be = diamond["alpha"], diamond["beta"]
c11 = (al + 3 * be) / (diamond["a"] * ANG)
c44 = 4 * al * be / (al + be) / (diamond["a"] * ANG)
axis = sound_speeds(diamond, [1, 0, 0])
assert np.allclose(density * axis ** 2, [c44, c44, c11], rtol=1e-4)

# Thermal bond strain from the inverse force matrix; k_B T = K = 1.
size = 300
force = 2 * np.eye(size) - np.eye(size, k=1) - np.eye(size, k=-1)
cov = np.linalg.inv(force)
m = size // 2
bond_var = cov[m, m] + cov[m + 1, m + 1] - 2 * cov[m, m + 1]
assert abs(bond_var - 1) < 0.01  # fixed ends give a 1/size correction

# Wave reflection by random bond strains in a chain (mass = spring = 1).
rng = np.random.default_rng(7)


def reflection_per_bond(gamma, strain, w, steps=8000, chains=6000):
    q = 2 * np.arcsin(w / 2)
    start = rng.uniform(0, 2 * np.pi, chains)
    f0, f1 = np.cos(start), np.cos(start + q)
    for _ in range(steps):
        spring = 1 - 2 * gamma * strain * rng.standard_normal(chains)
        f0, f1 = f1, (2 - w * w / spring) * f1 - f0
    action = f0 ** 2 + f1 ** 2 - 2 * np.cos(q) * f0 * f1
    return np.mean(np.log(action / np.sin(q) ** 2)) / steps


chain_results = []
for g, w in ((0.75, 0.6), (1.5, 0.6), (1.5, 0.9)):
    found = reflection_per_bond(g, 0.02, w)
    law = 4 * g ** 2 * 0.02 ** 2 * np.tan(np.arcsin(w / 2)) ** 2
    chain_results.append((g, w, found, law))
    # Sampling noise and the next order in strain are a few percent.
    assert abs(found / law - 1) < 0.10


# A larger cell at fixed mean mass: same sound speed, lower acoustic cutoff.
def lowest_branch(masses, phase):
    count = len(masses)
    matrix = 2 * np.eye(count, dtype=complex)
    for i in range(count):
        j = (i + 1) % count
        p = np.exp(1j * phase) if j == 0 else 1
        matrix[i, j] -= p
        matrix[j, i] -= np.conj(p)
    matrix /= np.sqrt(np.outer(masses, masses))
    return np.sqrt(np.linalg.eigvalsh(matrix)[0])


cell_results = []
for masses in ([0.5, 1.5], [0.5, 1.5, 0.7, 1.3, 0.9, 1.1, 0.6, 1.4]):
    count = len(masses)
    speed = lowest_branch(masses, 0.01) / (0.01 / count)
    top = lowest_branch(masses, np.pi)
    cell_results.append((count, speed, top, np.pi / count))
    assert abs(speed - 1) < 1e-3
    assert 0.5 * np.pi / count < top < np.pi / count

# Full calculation for both crystals against the closed formula.
T = 300.0
summary = {}
for name, c in (("diamond", diamond), ("comparison", other)):
    v = mean_speed(c)
    theta = HBAR * cutoff(c, v) / KB
    k = kappa_integral(c, T)
    assert abs(k / kappa_slack(c, theta, T) - 1) < 1e-8
    summary[name] = (v, theta, k)

# Change one property of the comparison crystal at a time.
changes = {"stiffness": (("alpha", "beta"), 1.5), "mass": (("mass",), -0.5),
           "length": (("a",), 1.0), "gamma": (("gamma",), -2.0),
           "cell": (("n",), -2 / 3)}
factors = {}
for name, (keys, power) in changes.items():
    changed = dict(other)
    changed.update({key: diamond[key] for key in keys})
    factors[name] = kappa_integral(changed, T) / summary["comparison"][2]
    alternative = (kappa_integral(changed, T, other_shape)
                   / kappa_integral(other, T, other_shape))
    expected = (diamond[keys[0]] / other[keys[0]]) ** power
    assert abs(factors[name] / expected - 1) < 1e-5
    assert abs(alternative / expected - 1) < 1e-5
total = summary["diamond"][2] / summary["comparison"][2]
assert abs(np.prod(list(factors.values())) / total - 1) < 1e-5
fixed_theta = (kappa_slack(dict(other, mass=diamond["mass"]),
                           summary["comparison"][1], T)
               / summary["comparison"][2])


# Quantum reduction of the acoustic heat capacity in the Debye model.
def heat_fraction(t):
    """Heat capacity over its classical value; t = T/theta_a."""
    return 3 * t ** 3 * quad(
        lambda x: x ** 4 * np.exp(-x) / np.expm1(-x) ** 2, 0, 1 / t)[0]


def debye_energy(t):
    return 3 * t ** 4 * quad(lambda x: x ** 3 / np.expm1(x), 0, 1 / t)[0]


t_red = T / summary["diamond"][1]
slope = (debye_energy(t_red + 1e-4) - debye_energy(t_red - 1e-4)) / 2e-4
assert abs(heat_fraction(t_red) / slope - 1) < 1e-4

print(f"Temperature: {T:.0f} K")
for name, c in (("diamond", diamond), ("comparison", other)):
    v, theta, k = summary[name]
    strain_sq = KB * T / (c["mass"] * U * v ** 2)
    print(f"{name}: mass {c['mass']:.0f} u, gamma {c['gamma']:.1f}, n {c['n']}")
    print(f"  alpha {c['alpha']:.2f} N/m, beta {c['beta']:.2f} N/m")
    print(f"  lattice constant {c['a']:.2f} A, delta {c['a'] / 2:.2f} A")
    print(f"  mean sound speed {v / 1000:.3f} km/s")
    print(f"  acoustic Debye temperature {theta:.1f} K")
    print(f"  thermal strain scale sqrt(kT/Mv^2) {np.sqrt(strain_sq):.4f}")
    print(f"  gamma^2 kT/(M v^2) {c['gamma'] ** 2 * strain_sq:.3e}")
    print(f"  kappa {k:.1f} W/(m K)")
print(f"Diamond c11 {c11 / 1e9:.0f} GPa, c44 {c44 / 1e9:.0f} GPa")
print(f"Model prefactor A {A_SI * U * ANG:.3e} W/(m K^3 u A)")
print("Factors in kappa, comparison -> diamond:")
for name, value in factors.items():
    print(f"  {name}: {value:.3f}")
print(f"  all together: {total:.2f}")
print(f"Mass factor if theta_a were held fixed: {fixed_theta:.3f}")
print(f"Diamond T/theta_a: {t_red:.3f}")
print(f"Diamond Debye heat capacity / classical: {heat_fraction(t_red):.3f}")
print("Chain reflection per bond (rms strain 0.02, reduced frequency w):")
for g, w, found, law in chain_results:
    print(f"  gamma {g:.2f}, w {w:.1f}: simulated {found:.3e}, law {law:.3e}")
print("Chain with n atoms per cell (reduced units):")
for count, speed, top, debye in cell_results:
    print(f"  n {count}: speed {speed:.4f}, top {top:.3f}, Debye {debye:.3f}")
print("OK")
```

Output:

```
Temperature: 300 K
diamond: mass 12 u, gamma 0.9, n 2
  alpha 130.00 N/m, beta 85.00 N/m
  lattice constant 3.60 A, delta 1.80 A
  mean sound speed 13.558 km/s
  acoustic Debye temperature 1779.8 K
  thermal strain scale sqrt(kT/Mv^2) 0.0336
  gamma^2 kT/(M v^2) 9.160e-04
  kappa 1529.0 W/(m K)
comparison: mass 36 u, gamma 1.8, n 8
  alpha 43.33 N/m, beta 28.33 N/m
  lattice constant 5.40 A, delta 2.70 A
  mean sound speed 6.779 km/s
  acoustic Debye temperature 373.7 K
  thermal strain scale sqrt(kT/Mv^2) 0.0388
  gamma^2 kT/(M v^2) 4.885e-03
  kappa 25.3 W/(m K)
Diamond c11 1069 GPa, c44 571 GPa
Model prefactor A 2.422e-06 W/(m K^3 u A)
Factors in kappa, comparison -> diamond:
  stiffness: 5.196
  mass: 1.732
  length: 0.667
  gamma: 4.000
  cell: 2.520
  all together: 60.48
Mass factor if theta_a were held fixed: 0.333
Diamond T/theta_a: 0.169
Diamond Debye heat capacity / classical: 0.272
Chain reflection per bond (rms strain 0.02, reduced frequency w):
  gamma 0.75, w 0.6: simulated 9.011e-05, law 8.901e-05
  gamma 1.50, w 0.6: simulated 3.630e-04, law 3.560e-04
  gamma 1.50, w 0.9: simulated 9.427e-04, law 9.141e-04
Chain with n atoms per cell (reduced units):
  n 2: speed 1.0000, top 1.155, Debye 1.571
  n 8: speed 1.0000, top 0.382, Debye 0.393
OK
```
